**Hubbard's relation for water: a small integral, not a fast decay**

The program examines $\tau_l\tau_J=I/[l(l+1)kT]$, where $I$ is the moment of inertia, $\tau_l$ the orientation time of rank $l$, and $\tau_J$ the integral of the normalized angular-velocity correlation. It asserts that a three-dimensional white-noise solution agrees with this relation and with its first inertial correction for $l=1$ and $l=2$. For a librational cage it checks the correlation function against its memory equation, the signed areas against $\tau_J$, and the single-axis orientation time by two independent routes. It also checks the leading effect of non-commuting rotations in the weak-rotation limit and the basis convergence of the full three-axis solution. For $I=2\times10^{-47}$ kg m², $\tau_1=5$ ps and 300 K, Hubbard's relation gives $\tau_J=0.48$ fs. The cage's memory time is chosen to reproduce this value, so the near cancellation of its areas, $+7.16$ and $-6.68$ fs under an envelope lasting 36 fs, is built in. It shows how so small an integral can arise without a fast decay, not that water behaves this way. At that same $\tau_J$ the three-axis cage model has a dipole time of 3.58 ps, so Hubbard's relation gives only the scale here. Further output sizes the effects of finite jumps, quantum libration and water's unequal moments of inertia.

## Numerical check

```python
# Result under test: Hubbard's relation tau_l * tau_J = I / (l(l+1) k T),
# and its meaning for water when the angular velocity librates.
# I: moment of inertia; T: temperature; tau_l: orientation time of rank l;
# tau_J: integral of the normalized angular-velocity correlation C(t).
# Cage model: C' = -Gamma C - Omega^2 integral exp(-a(t-s)) C(s) ds.
# Internal times are in ps and rates in 1/ps, unless stated otherwise.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.sparse import coo_matrix, identity, kron, csr_matrix
from scipy.special import eval_legendre

inertia = 2e-47
temperature = 300.0
tau_dipole = 5.0
kT = const.k * temperature
thermal_sq = kT / inertia * 1e-24
thermal_rate = np.sqrt(thermal_sq)
tau_J = 1 / (2 * thermal_sq * tau_dipole)
diffusion = thermal_sq * tau_J
inertial_x = thermal_sq * tau_J**2


def spin_matrices(rank):
    m = np.arange(rank, -rank - 1, -1, dtype=float)
    raising = np.zeros((len(m), len(m)))
    for j in range(1, len(m)):
        raising[j - 1, j] = np.sqrt(rank * (rank + 1) - m[j] * (m[j] + 1))
    return [(raising + raising.T) / 2,
            (raising - raising.T) / (2j), np.diag(m)]


def orientation_time(drift, generators, speed, max_quanta):
    """Integrated mean rotation matrix for Gaussian angular velocity.

    Hermite functions represent the Gaussian variables. The first variable
    on each axis is angular velocity divided by its thermal rms value.
    """
    drift = np.asarray(drift, dtype=float)
    per_axis = len(drift)
    modes = per_axis * len(generators)
    states = [s for s in itertools.product(range(max_quanta + 1),
              repeat=modes) if sum(s) <= max_quanta]
    index = {s: n for n, s in enumerate(states)}
    size = len(states)
    lowering = []
    for mode in range(modes):
        rows, cols, values = [], [], []
        for col, state in enumerate(states):
            if state[mode] > 0:
                lower = list(state)
                lower[mode] -= 1
                rows.append(index[tuple(lower)])
                cols.append(col)
                values.append(np.sqrt(state[mode]))
        lowering.append(coo_matrix((values, (rows, cols)),
                                   shape=(size, size)).tocsr())
    dimension = len(generators[0])
    operator = csr_matrix((size * dimension, size * dimension), dtype=complex)
    for axis, generator in enumerate(generators):
        first = axis * per_axis
        for i in range(per_axis):
            for j in range(per_axis):
                hop = lowering[first + j].T @ lowering[first + i]
                operator = operator + drift[i, j] * kron(
                    hop, identity(dimension), format="csr")
        velocity = lowering[first] + lowering[first].T
        operator = operator + 1j * speed * kron(
            velocity, csr_matrix(generator), format="csr")
    source = np.zeros(size * dimension, dtype=complex)
    vacuum = index[(0,) * modes] * dimension
    source[vacuum] = 1
    answer = np.linalg.solve(operator.toarray(), source)[vacuum]
    assert abs(answer.imag) < 1e-8 * abs(answer.real)
    return answer.real


# White-noise rotation in three dimensions, solved without diffusion theory.
white_times = []
for rank in (1, 2):
    strength = rank * (rank + 1)
    recovered = orientation_time([[1 / tau_J]], spin_matrices(rank),
                                 thermal_rate, 4)
    hubbard_time = 1 / (strength * thermal_sq * tau_J)
    assert abs(recovered / hubbard_time - 1) < 1e-3
    white_times.append(recovered)
    small_x = 1e-4
    test_time = orientation_time([[1.0]], spin_matrices(rank),
                                 np.sqrt(small_x), 4)
    coefficient = (test_time * strength * small_x - 1) / small_x
    assert abs(coefficient / (strength - 0.5) - 1) < 0.01

# Rough cage parameters; the memory time is fixed by the required tau_J.
omega = 100.0
gamma = 50.0
memory_time = (1 / tau_J - gamma) / omega**2
memory_rate = 1 / memory_time


def velocity_correlation(t, friction=gamma):
    decay = (friction + memory_rate) / 2
    frequency = np.sqrt(omega**2 - ((friction - memory_rate) / 2)**2)
    return np.exp(-decay * t) * (np.cos(frequency * t)
        + (memory_rate - friction) / (2 * frequency) * np.sin(frequency * t))


# Check the closed correlation in the original memory equation.
for time in (0.005, 0.02, 0.07):
    step = 1e-6
    slope = (velocity_correlation(time + step)
             - velocity_correlation(time - step)) / (2 * step)
    convolution = quad(lambda s: np.exp(-memory_rate * (time - s))
                       * velocity_correlation(s), 0, time)[0]
    right = -gamma * velocity_correlation(time) - omega**2 * convolution
    assert abs(slope - right) < 1e-4

decay_rate = (gamma + memory_rate) / 2
frequency = np.sqrt(omega**2 - ((gamma - memory_rate) / 2)**2)
zero_time = np.arctan2(frequency, (gamma - memory_rate) / 2) / frequency
first_area = quad(velocity_correlation, 0, zero_time)[0]
rest_area = quad(velocity_correlation, zero_time, 1.0, limit=500)[0]
assert abs((first_area + rest_area) / tau_J - 1) < 1e-5

# A genuine early decay requires a minimum rms torque.
torque_unit = np.sqrt(inertia * kT) * 1e12 / const.e
needed_torque = torque_unit * np.sqrt(2 * (1 - np.exp(-1))) / tau_J
cage_torque = torque_unit * omega
short = 1e-5
curvature = 2 * (1 - velocity_correlation(short, 0.0)) / short**2
assert abs(curvature / omega**2 - 1) < 1e-3
times = np.linspace(0, 0.1, 2001)
assert np.all(velocity_correlation(times, 0.0)
              >= 1 - omega**2 * times**2 / 2 - 1e-12)

# Single-axis rotation: direct double integration against two other roads.
times = np.linspace(0, 1, 20001)
area = cumulative_trapezoid(velocity_correlation(times), times, initial=0)
half_angle_sq = thermal_sq * cumulative_trapezoid(area, times, initial=0)
relaxation = np.exp(-2 * half_angle_sq)
single_axis_time = (trapezoid(relaxation, times)
                    + relaxation[-1] / (2 * thermal_sq * area[-1]))
libration_c = (thermal_sq * (omega**2 - memory_rate**2)
               / (gamma * memory_rate + omega**2)**2)
single_axis_formula = tau_dipole * np.exp(-2 * libration_c)
assert abs(single_axis_time / single_axis_formula - 1) < 2e-3
drift = [[gamma, omega], [-omega, memory_rate]]
single_axis_operator = orientation_time(drift, [np.array([[np.sqrt(2)]])],
                                        thermal_rate, 10)
assert abs(single_axis_operator / single_axis_time - 1) < 1e-3

# Non-commuting rotations: weak-limit formula and full three-axis solution.
remaining_area = area[-1] - area
extra_diffusion = thermal_sq**2 * trapezoid(remaining_area**2, times)
weak_speed = thermal_rate / 10
weak_time = orientation_time(drift, spin_matrices(1), weak_speed, 3)
weak_correction = 1 / (weak_time * 2 * weak_speed**2 * tau_J) - 1
expected_correction = (2 * libration_c + extra_diffusion / diffusion) / 100
assert abs(weak_correction / expected_correction - 1) < 0.03
three_axis_small = orientation_time(drift, spin_matrices(1), thermal_rate, 4)
three_axis_time = orientation_time(drift, spin_matrices(1), thermal_rate, 5)
basis_shift = three_axis_time / three_axis_small - 1
assert abs(basis_shift) < 0.01
assert three_axis_time < single_axis_time

# Finite jumps: random-axis average from its definition.
jump_angle = np.deg2rad(60)
survival = []
for rank in (1, 2):
    formula = (np.sin((rank + 0.5) * jump_angle)
               / ((2 * rank + 1) * np.sin(jump_angle / 2)))
    average = quad(lambda u: eval_legendre(rank, np.cos(jump_angle)
                   + (1 - np.cos(jump_angle)) * u**2), 0, 1)[0]
    assert abs(average - formula) < 1e-10
    survival.append(average)
jump_ratio = (1 - survival[1]) / (1 - survival[0])
jump_wait = tau_dipole * (1 - survival[0])
jump_tau_J = jump_angle**2 / (6 * jump_wait * thermal_sq)

# Quantum increase of the mean-square angle in a harmonic cage.
quantum_ratio = const.hbar * omega * 1e12 / kT
angle_factor = quantum_ratio / 2 / np.tanh(quantum_ratio / 2)
levels = np.arange(100)
weights = np.exp(-levels * quantum_ratio)
level_average = np.sum((levels + 0.5) * quantum_ratio * weights) / weights.sum()
assert abs(level_average / angle_factor - 1) < 1e-10

# Rough water geometry gives the spread hidden by one moment of inertia.
bond_nm, bond_angle_deg = 0.096, 104.5
half_angle = np.deg2rad(bond_angle_deg / 2)
positions = bond_nm * 1e-9 * np.array([
    [0, 0, 0], [np.sin(half_angle), np.cos(half_angle), 0],
    [-np.sin(half_angle), np.cos(half_angle), 0]])
masses = np.array([15.999, 1.008, 1.008]) * const.atomic_mass
positions -= np.average(positions, axis=0, weights=masses)
tensor = sum(m * (np.dot(r, r) * np.eye(3) - np.outer(r, r))
             for m, r in zip(masses, positions))
moments = np.linalg.eigvalsh(tensor)
assert abs(moments[2] / (moments[0] + moments[1]) - 1) < 1e-10
# The dipole lies along y; x and z rotations turn it.
dipole_moments = np.array([tensor[0, 0], tensor[2, 2]])
tau_J_range = dipole_moments / (2 * kT * tau_dipole * 1e-12) * 1e15


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Moment of inertia", inertia, "kg m^2")
show("Temperature", temperature, "K")
show("Dipole time", tau_dipole, "ps")
show("Thermal energy kT", kT, "J")
show("I/(2kT)", inertia / (2 * kT), "s^2")
show("Hubbard tau_J", tau_J * 1e3, "fs")
show("Hubbard tau_J, converted", tau_J * 1e-12, "s")
show("Rotational diffusion D", diffusion, "rad^2/ps")
show("Thermal angular velocity", thermal_rate, "rad/ps")
show("Thermal turn during tau_J", np.rad2deg(thermal_rate * tau_J), "degree")
show("Inertial parameter x", inertial_x)
show("White-noise solve, l=1 time", white_times[0], "ps", 7)
show("White-noise solve, l=2 time", white_times[1], "ps", 7)
show("Minimum rms torque for real decay", needed_torque, "eV/rad")
show("Cage rms torque", cage_torque, "eV/rad")
show("Torque ratio", needed_torque / cage_torque)
show("Cage angular frequency Omega", omega, "rad/ps")
show("Omega as wavenumber", omega * 1e12 / (2 * np.pi * const.c * 100), "cm^-1")
show("Fast friction Gamma", gamma, "1/ps")
show("Cage memory time", memory_time * 1e3, "fs")
show("Velocity envelope time", 1e3 / decay_rate, "fs")
show("Oscillation period", 2e3 * np.pi / frequency, "fs")
show("First zero of C", zero_time * 1e3, "fs")
show("First positive area", first_area * 1e3, "fs")
show("Remaining signed area", rest_area * 1e3, "fs")
show("Total signed area", (first_area + rest_area) * 1e3, "fs")
show("Libration constant c", libration_c, "rad^2")
show("Single-axis orientation time", single_axis_time, "ps")
show("Extra non-commuting diffusion", extra_diffusion, "rad^2/ps")
show("Extra diffusion / D", extra_diffusion / diffusion)
show("Three-axis orientation time", three_axis_time, "ps")
show("Three-axis time / Hubbard time", three_axis_time / tau_dipole)
show("Basis shift, 4 to 5 quanta", 100 * basis_shift, "percent")
show("Jump angle", np.rad2deg(jump_angle), "degree")
show("Mean wait between jumps", jump_wait, "ps")
show("Jump tau_1/tau_2", jump_ratio)
show("Diffusion tau_1/tau_2", white_times[0] / white_times[1])
show("Jump-model D divided by thermal kT/I", jump_tau_J * 1e3, "fs")
show("Libration quantum / kT", quantum_ratio)
show("Quantum/classical mean-square angle", angle_factor)
show("Rough O-H length", bond_nm, "nm")
show("Rough H-O-H angle", bond_angle_deg, "degree")
for number, moment in enumerate(moments, 1):
    show(f"Water principal moment {number}", moment, "kg m^2")
show("tau_J using smaller dipole-turning moment", tau_J_range.min(), "fs")
show("tau_J using larger dipole-turning moment", tau_J_range.max(), "fs")
print("PASS")
```

Printed output:

```
Moment of inertia: 2e-47 kg m^2
Temperature: 300 K
Dipole time: 5 ps
Thermal energy kT: 4.1419e-21 J
I/(2kT): 2.4143e-27 s^2
Hubbard tau_J: 0.48286 fs
Hubbard tau_J, converted: 4.8286e-16 s
Rotational diffusion D: 0.1 rad^2/ps
Thermal angular velocity: 14.391 rad/ps
Thermal turn during tau_J: 0.39814 degree
Inertial parameter x: 4.8286e-05
White-noise solve, l=1 time: 5.000362 ps
White-noise solve, l=2 time: 1.667109 ps
Minimum rms torque for real decay: 4.1831 eV/rad
Cage rms torque: 0.17964 eV/rad
Torque ratio: 23.286
Cage angular frequency Omega: 100 rad/ps
Omega as wavenumber: 530.88 cm^-1
Fast friction Gamma: 50 1/ps
Cage memory time: 202.1 fs
Velocity envelope time: 36.398 fs
Oscillation period: 64.489 fs
First zero of C: 13.79 fs
First positive area: 7.1639 fs
Remaining signed area: -6.681 fs
Total signed area: 0.48286 fs
Libration constant c: 0.019674 rad^2
Single-axis orientation time: 4.8072 ps
Extra non-commuting diffusion: 0.036182 rad^2/ps
Extra diffusion / D: 0.36182
Three-axis orientation time: 3.5751 ps
Three-axis time / Hubbard time: 0.71502
Basis shift, 4 to 5 quanta: -0.00086644 percent
Jump angle: 60 degree
Mean wait between jumps: 1.6667 ps
Jump tau_1/tau_2: 2.4
Diffusion tau_1/tau_2: 2.9994
Jump-model D divided by thermal kT/I: 0.52952 fs
Libration quantum / kT: 2.5461
Quantum/classical mean-square angle: 1.4896
Rough O-H length: 0.096 nm
Rough H-O-H angle: 104.5 degree
Water principal moment 1: 1.027e-47 kg m^2
Water principal moment 2: 1.9288e-47 kg m^2
Water principal moment 3: 2.9558e-47 kg m^2
tau_J using smaller dipole-turning moment: 0.24794 fs
tau_J using larger dipole-turning moment: 0.71362 fs
PASS
```
